**Optimum dopant fraction when only isolated dopants are active**

For random substitution the active density is n = N x(1−x)^z, with its maximum at x = 1/(z+1); here x is the dopant fraction of cation sites, N the cation density and z the number of cation neighbours. The program fills three-dimensional lattices with z = 6, 8 and 12 at random and asserts that the counted density, gain and loss agree with the formulas within 3 percent. It locates the optimum from the counted slope and asserts agreement with 1/(z+1) within 0.2 percentage points; for z = 12 the count gives 7.65 percent against 7.69 percent. It also asserts the site-averaged law on a disordered structure, and the Fermi energy by counting plane-wave states. For interacting dopants, the active density in the pair approximation differs from that in a heat-bath simulation by less than 3 percent of the simulated value. For N = 3.0×10²² cm⁻³ the output shows a peak active density of 8.8×10²⁰ cm⁻³, with 38 percent of the dopants active. The printed optima for interacting dopants, 6.67 percent for attraction and 8.81 percent for repulsion, are pair-approximation values. Lattice simulation puts them at about 7.0 and 8.4 percent, so the approximation overstates the shifts by about half, although its densities are close. For the disordered structure, the shift to 8.33 percent comes mostly from the neighbour cut-off of 1.2 ideal distances, which lowers the mean z to 11.12; with a cut-off of 1.3 the optimum is about 7.3 percent. The remaining lines show how electron capture, a mobility assumed to fall with dopant fraction, and surfaces shift the optimum for the chosen parameters.

## Numerical check

```python
# Result under test: if a dopant is active only when none of its z cation
# neighbours is a dopant, random substitution gives the active density
#     n(x) = N x (1-x)^z,  largest at x = 1/(z+1).
# x: dopant fraction of cation sites, N: cation density, z: neighbour number.
# Lattice counts use the definition of "active"; they never use the formula.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)


def active_per_site(x, z):
    return x * (1 - x) ** z


def peak_position(func):
    res = minimize_scalar(lambda x: -func(x), bounds=(1e-4, 0.5),
                          method="bounded", options={"xatol": 1e-9})
    return res.x


# ---------- symbolic check of the stationary point and its curvature ----------
xs, zs = sp.symbols("x z", positive=True)
log_n = sp.log(xs) + zs * sp.log(1 - xs)
at_peak = {xs: 1 / (zs + 1)}
assert sp.simplify(sp.diff(log_n, xs).subs(at_peak)) == 0
assert sp.simplify(sp.diff(log_n, xs, 2).subs(at_peak) + (zs + 1)**3 / zs) == 0
assert sp.limit((zs / (zs + 1)) ** zs, zs, sp.oo) == sp.exp(-1)

# ---------- counting on real lattices ----------
# On a cubic grid of even size, the steps (1,1,0) join the points into separate
# face-centred cubic lattices, and (1,1,1) into body-centred cubic ones.
steps = list(itertools.product((-1, 0, 1), repeat=3))
shell = {6: [s for s in steps if np.abs(s).sum() == 1],
         12: [s for s in steps if np.abs(s).sum() == 2],
         8: [s for s in steps if np.abs(s).sum() == 3]}


def neighbour_sum(field, vectors):
    total = np.zeros(field.shape, dtype=np.int8)
    small = field.astype(np.int8)
    for v in vectors:
        total += np.roll(small, v, axis=(0, 1, 2))
    return total


def count_lattice(x, labels, vectors):
    """Active density per site, and gain and loss on turning a host to dopant."""
    dopant = labels < x
    isolated = neighbour_sum(dopant, vectors) == 0
    active = dopant & isolated
    host = ~dopant
    gain = isolated[host].mean()
    loss = neighbour_sum(active, vectors)[host].mean()
    return active.mean(), gain, loss


labels = rng.random((128, 128, 128))
counted_peak = {}
for z, vectors in shell.items():
    assert len(vectors) == z
    for x in (0.04, 0.12):
        density, gain, loss = count_lattice(x, labels, vectors)
        assert abs(density / active_per_site(x, z) - 1) < 0.03
        assert abs(gain / (1 - x) ** z - 1) < 0.03
        assert abs(loss / (z * x * (1 - x) ** (z - 1)) - 1) < 0.03

    low, high = 0.03, 0.30
    for _ in range(13):                      # bisection on the counted slope
        middle = 0.5 * (low + high)
        _, gain, loss = count_lattice(middle, labels, vectors)
        if gain > loss:
            low = middle
        else:
            high = middle
    counted_peak[z] = 0.5 * (low + high)
    # sampling error of the root is about 0.0004
    assert abs(counted_peak[z] - 1 / (z + 1)) < 0.002

# ---------- worked example: rough parameters of a doped indium oxide film ----
N = 3.0e22          # cations per cm^3
z = 12
mass_ratio, permittivity, T_use = 0.3, 9.0, 300.0
thickness_nm = 50.0
x_opt = 1 / (z + 1)
peak_site = z ** z / (z + 1) ** (z + 1)
n_peak = N * peak_site
lattice_density, gain_opt, loss_opt = count_lattice(x_opt, labels, shell[12])
assert abs(lattice_density / peak_site - 1) < 0.03


def relative_loss(x):
    return active_per_site(x, z) / peak_site - 0.95


x_left = brentq(relative_loss, 1e-4, x_opt)
x_right = brentq(relative_loss, x_opt, 0.5)
half_width_quadratic = np.sqrt(0.1 * z / (z + 1) ** 3)
assert abs((x_right - x_left) / 2 / half_width_quadratic - 1) < 0.1

# ---------- neglected effect: spread of coordination in a disordered solid ----
cells = 14
box = cells * np.sqrt(2.0)                   # unit: ideal neighbour distance
corners = np.array(list(itertools.product(range(cells), repeat=3)), float)
basis = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
points = (corners[:, None, :] + basis[None]).reshape(-1, 3) * np.sqrt(2.0)
points = np.mod(points + rng.normal(0, 0.10, points.shape), box)
pairs = cKDTree(points, boxsize=box).query_pairs(1.2, output_type="ndarray")
i, j = pairs.T
count = len(points)
links = coo_matrix((np.ones(2 * len(i)), (np.r_[i, j], np.r_[j, i])),
                   shape=(count, count)).tocsr()
coordination = np.asarray(links.sum(axis=1)).ravel()


def disordered_density(x):
    return x * np.mean((1 - x) ** coordination)


draws = (rng.random((count, 200)) < x_opt).astype(float)
counted_disorder = np.mean((draws > 0) & (links @ draws == 0))
assert abs(counted_disorder / disordered_density(x_opt) - 1) < 0.03
x_disorder = peak_position(disordered_density)
x_mean_z = 1 / (coordination.mean() + 1)
assert abs(x_disorder - x_mean_z) < 0.004

# ---------- neglected effect: dopants that attract or repel each other ----------
T_frozen, pair_meV = 600.0, 10.0
reduced = pair_meV * 1e-3 * const.e / (const.k * T_frozen)


def neighbour_probability(x, b):
    """Pair (quasi-chemical) law: chance that a dopant's neighbour is a dopant."""
    return brentq(lambda p: p * (1 - 2*x + x*p) - np.exp(b) * x * (1 - p)**2,
                  0.0, 1.0)


def interacting_density(x, b):
    return x * (1 - neighbour_probability(x, b)) ** z


def heat_bath(b, size=32, sweeps=240, discard=60):
    field = np.log(x_opt / (1 - x_opt)) - z * np.log(1 + x_opt * np.expm1(b))
    dopant = rng.random((size,) * 3) < x_opt
    record = []
    for sweep in range(sweeps):
        for a, c, d in itertools.product((0, 1), repeat=3):
            part = (slice(a, None, 2), slice(c, None, 2), slice(d, None, 2))
            near = neighbour_sum(dopant, shell[12])[part].astype(float)
            chance = 1 / (1 + np.exp(-(field + b * near)))
            dopant[part] = rng.random(near.shape) < chance
        if sweep >= discard:
            near = neighbour_sum(dopant, shell[12])
            record.append((dopant.mean(), (dopant & (near == 0)).mean(),
                           near[dopant].sum() / dopant.size / z))
    return np.mean(record, axis=0)


x_pair, n_pair = {}, {}
pair_error = {}
for name, b in (("attraction", reduced), ("repulsion", -reduced)):
    x_sim, active_sim, pair_sim = heat_bath(b)
    pair_error[name] = interacting_density(x_sim, b) / active_sim - 1
    assert abs(pair_error[name]) < 0.05      # pair law leaves out triplets
    assert abs(neighbour_probability(x_sim, b) / (pair_sim / x_sim) - 1) < 0.05
    assert abs(active_per_site(x_sim, z) / active_sim - 1) > 0.08
    x_pair[name] = peak_position(lambda x: interacting_density(x, b))
    n_pair[name] = N * interacting_density(x_pair[name], b)
assert x_pair["attraction"] < x_opt < x_pair["repulsion"]

# ---------- neglected effect: inactive dopants capture electrons ----------
capture = 0.1


def net_density(x):
    active = active_per_site(x, z)
    return active - capture * (x - active)


x_capture = peak_position(net_density)
assert x_capture < x_opt

# ---------- neglected effect: mobility falls with dopant fraction ----------
mobility_0, x_half = 60.0, 0.05              # cm^2/Vs, fraction that halves it


def conductivity(x):                         # S/cm
    return const.e * N * active_per_site(x, z) * mobility_0 / (1 + x / x_half)


x_sigma = peak_position(conductivity)
assert x_sigma < x_opt

# ---------- neglected effect: surface sites have fewer neighbours ----------
z_surface = sum(v[2] <= 0 for v in shell[12])
layer_nm = 0.5 * (4 / N) ** (1 / 3) * 1e7
surface_share = 2 * layer_nm / thickness_nm


def film_density(x):
    return ((1 - surface_share) * active_per_site(x, z)
            + surface_share * active_per_site(x, z_surface))


x_film = peak_position(film_density)

# ---------- ionization at the temperature of use ----------
n_si = n_peak * 1e6
k_fermi = (3 * np.pi ** 2 * n_si) ** (1 / 3)
E_fermi = (const.hbar * k_fermi) ** 2 / (2 * mass_ratio * const.m_e) / const.e
side = 30e-9                                 # periodic box for counting states
m = np.arange(-25, 26)
k_squared = (m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2)
energies = (const.hbar * 2 * np.pi / side) ** 2 * k_squared \
    / (2 * mass_ratio * const.m_e) / const.e
counted_n = 2 * np.sum(energies < E_fermi) / side ** 3
assert abs(counted_n / n_si - 1) < 0.03
thermal = const.k * T_use / const.e
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9 \
    * permittivity / mass_ratio
n_mott = (0.26 / (bohr_nm * 1e-7)) ** 3
assert n_peak > 10 * n_mott and E_fermi > 10 * thermal

# ---------- output ----------
print(f"Cation density N = {N:.2e} cm^-3, neighbours z = {z}")
for zz in (6, 8, 12):
    print(f"z = {zz}: optimum formula {100/(zz+1):.2f} %, "
          f"counted on lattice {100*counted_peak[zz]:.2f} %")
print(f"Counted at optimum, z=12: gain {gain_opt:.4f}, loss {loss_opt:.4f}")
print(f"Peak active density per cation site = {peak_site:.5f}")
print(f"Same, counted on lattice = {lattice_density:.5f}")
print(f"Total dopant density at optimum = {N*x_opt:.3e} cm^-3")
print(f"Peak active density = {n_peak:.3e} cm^-3")
print(f"Active share at optimum = {100*(1-x_opt)**z:.1f} %")
print(f"Large-z limit of that share = {100*np.exp(-1):.1f} %")
for x in (0.01, 0.02, 0.04, x_opt, 0.12, 0.20):
    print(f"x = {100*x:.2f} %: active {N*active_per_site(x, z):.3e} cm^-3, "
          f"share {100*(1-x)**z:.1f} %")
print(f"Within 5 % of peak: x from {100*x_left:.2f} to {100*x_right:.2f} %")
print(f"Quadratic estimate of half-width = {100*half_width_quadratic:.2f} %")
print(f"Disorder: mean z = {coordination.mean():.2f}, "
      f"standard deviation = {coordination.std():.2f}")
print(f"Disorder: optimum {100*x_disorder:.2f} %, "
      f"1/(mean z + 1) = {100*x_mean_z:.2f} %")
print(f"Pair energy {pair_meV:.0f} meV, frozen in at {T_frozen:.0f} K")
for name in x_pair:
    print(f"Pair {name}: optimum {100*x_pair[name]:.2f} %, "
          f"peak {n_pair[name]:.3e} cm^-3")
    print(f"  pair law minus simulation = {100*pair_error[name]:.1f} %")
print(f"Capture per inactive dopant = {capture:.1f} electron")
print(f"Capture: optimum {100*x_capture:.2f} %, "
      f"net peak {N*net_density(x_capture):.3e} cm^-3")
print(f"Capture: net density at x = 1/13: {N*net_density(x_opt):.3e} cm^-3")
print(f"Undoped mobility = {mobility_0:.0f} cm^2/Vs, "
      f"halved at x = {100*x_half:.1f} %")
print(f"Conductivity optimum = {100*x_sigma:.2f} %, "
      f"value {conductivity(x_sigma):.0f} S/cm")
print(f"Conductivity at x = 1/13: {conductivity(x_opt):.0f} S/cm")
print(f"Film thickness = {thickness_nm:.0f} nm, layer = {layer_nm:.3f} nm")
print(f"Surface z = {z_surface}, surface share = {100*surface_share:.2f} %")
print(f"Film with surfaces: optimum = {100*x_film:.2f} %, density at 1/13 "
      f"up {100*(film_density(x_opt)/peak_site-1):.2f} %")
print(f"Effective mass = {mass_ratio} m_e, permittivity = {permittivity}")
print(f"Fermi energy (parabolic band) = {E_fermi:.2f} eV")
print(f"Thermal energy at {T_use:.0f} K = {thermal:.4f} eV")
print(f"Donor Bohr radius = {bohr_nm:.2f} nm")
print(f"Mott density = {n_mott:.2e} cm^-3, peak/Mott = {n_peak/n_mott:.0f}")
print("PASS")
```

Output:

```
Cation density N = 3.00e+22 cm^-3, neighbours z = 12
z = 6: optimum formula 14.29 %, counted on lattice 14.23 %
z = 8: optimum formula 11.11 %, counted on lattice 11.09 %
z = 12: optimum formula 7.69 %, counted on lattice 7.65 %
Counted at optimum, z=12: gain 0.3817, loss 0.3843
Peak active density per cation site = 0.02944
Same, counted on lattice = 0.02955
Total dopant density at optimum = 2.308e+21 cm^-3
Peak active density = 8.831e+20 cm^-3
Active share at optimum = 38.3 %
Large-z limit of that share = 36.8 %
x = 1.00 %: active 2.659e+20 cm^-3, share 88.6 %
x = 2.00 %: active 4.708e+20 cm^-3, share 78.5 %
x = 4.00 %: active 7.353e+20 cm^-3, share 61.3 %
x = 7.69 %: active 8.831e+20 cm^-3, share 38.3 %
x = 12.00 %: active 7.764e+20 cm^-3, share 21.6 %
x = 20.00 %: active 4.123e+20 cm^-3, share 6.9 %
Within 5 % of peak: x from 5.55 to 10.28 %
Quadratic estimate of half-width = 2.34 %
Disorder: mean z = 11.12, standard deviation = 1.13
Disorder: optimum 8.33 %, 1/(mean z + 1) = 8.25 %
Pair energy 10 meV, frozen in at 600 K
Pair attraction: optimum 6.67 %, peak 7.475e+20 cm^-3
  pair law minus simulation = -2.9 %
Pair repulsion: optimum 8.81 %, peak 1.039e+21 cm^-3
  pair law minus simulation = 2.2 %
Capture per inactive dopant = 0.1 electron
Capture: optimum 6.27 %, net peak 7.632e+20 cm^-3
Capture: net density at x = 1/13: 7.407e+20 cm^-3
Undoped mobility = 60 cm^2/Vs, halved at x = 5.0 %
Conductivity optimum = 4.29 %, value 3934 S/cm
Conductivity at x = 1/13: 3344 S/cm
Film thickness = 50 nm, layer = 0.255 nm
Surface z = 8, surface share = 1.02 %
Film with surfaces: optimum = 7.73 %, density at 1/13 up 0.39 %
Effective mass = 0.3 m_e, permittivity = 9.0
Fermi energy (parabolic band) = 1.12 eV
Thermal energy at 300 K = 0.0259 eV
Donor Bohr radius = 1.59 nm
Mott density = 4.39e+18 cm^-3, peak/Mott = 201
PASS
```
